# Logarithmic pinning of the surface potential in strong inversion

In strong inversion the surface potential of a MOS structure follows the logarithm of the inversion charge. Two derivations below give this law, one by integrating over potential and one by solving for the electron profile in depth. The law then sets the constant $\phi_0$ in the linear charge equation $|Q_I|=C_{ox}(V_{GC}-V_T)$.

## Structure, conventions and result

Consider a gate, an oxide and a uniformly doped p-type silicon body, with an n-type contact to the channel. The conventions are:

- $x$ runs from the oxide interface ($x=0$) into the silicon. The potential $\psi(x)$ is measured from the neutral body, and $\psi_s=\psi(0)$.
- $V_{GB}$ and $V_{CB}$ are the gate and channel-contact voltages relative to the body, and $V_{GC}=V_{GB}-V_{CB}$.
- $Q_I$ (electrons) and $Q_B$ (ionised acceptors) are charges per unit area. Both are negative, so the formulas use magnitudes.
- $\phi_t=k_BT/q$ is the thermal voltage, $\phi_F=\phi_t\ln(N_A/n_i)$ the Fermi potential, $\varepsilon$ the silicon permittivity, and $C_{ox}$ the oxide capacitance per unit area.
- The body factor is $\gamma=\sqrt{2q\varepsilon N_A}/C_{ox}$.

The electrons obey Boltzmann statistics and are in equilibrium with the channel contact:

$$n=N_A\exp\!\left(\frac{\psi-2\phi_F-V_{CB}}{\phi_t}\right).$$

The prefactor follows from the body density $n_i^2/N_A=N_Ae^{-2\phi_F/\phi_t}$. A positive $V_{CB}$ lowers the electron density at a given $\psi$. It is convenient to define

$$u=\frac{\psi_s-2\phi_F-V_{CB}}{\phi_t},$$

so that the surface density is $n_s=N_Ae^u$. The result to be derived is

$$\boxed{\;\psi_s-2\phi_F-V_{CB}=\phi_t\ln\frac{|Q_I|\,(|Q_I|+2|Q_B|)}{\gamma^2C_{ox}^2\phi_t}\;}$$

## Derivation A: integrate over potential

**Step 1: Poisson's equation.** With holes omitted from the space-charge region, the charge density is $-q(N_A+n)$, and

$$\frac{d^2\psi}{dx^2}=\frac{q}{\varepsilon}\,(N_A+n).$$

Let $\mathcal E=-d\psi/dx$ be the field. The chain rule gives $d^2\psi/dx^2=d(\mathcal E^2/2)/d\psi$, so depth can be replaced by potential as the variable.

**Step 2: the surface field.** Integrate from the edge of the space-charge region, where $\psi=0$ and $\mathcal E=0$, to the surface:

$$\mathcal E_s^2=\frac{2qN_A}{\varepsilon}\left[\psi_s+\phi_te^{u}\left(1-e^{-\psi_s/\phi_t}\right)\right].$$

For $\psi_s\gg\phi_t$ the last bracket is replaced by 1.

**Step 3: the total charge.** Gauss's law gives $|Q_I|+|Q_B|=\varepsilon\mathcal E_s$. With the definition of $\gamma$,

$$|Q_I|+|Q_B|=\gamma C_{ox}\sqrt{\psi_s+\phi_te^{u}}.$$

**Step 4: the acceptor charge.** Treat the inversion layer as a sheet without thickness. No potential drops across it, so the depletion region carries all of $\psi_s$. Setting the electron term to zero in the same integral gives

$$|Q_B|=\gamma C_{ox}\sqrt{\psi_s}.$$

**Step 5: eliminate the root.** Square the total charge and subtract $|Q_B|^2$:

$$(|Q_I|+|Q_B|)^2-|Q_B|^2=|Q_I|(|Q_I|+2|Q_B|)=\gamma^2C_{ox}^2\phi_te^{u}.$$

Solving for $u$ and multiplying by $\phi_t$ gives the boxed result.

## Derivation B: solve for the electron profile

This route works in depth. It finds $n(x)$ explicitly, integrates it to obtain $|Q_I|$, and reads off the surface density.

**Step 1: an equation for the density.** In the inversion layer, omit the acceptor charge located inside the layer itself. The acceptors behind it supply a constant field $|Q_B|/\varepsilon$. The Boltzmann relation and Gauss's law become

$$\frac{d\ln n}{dx}=-\frac{\mathcal E}{\phi_t},\qquad \frac{d\mathcal E}{dx}=-\frac{qn}{\varepsilon}.$$

Together they give

$$\frac{d^2\ln n}{dx^2}=\frac{q\,n}{\varepsilon\phi_t}.$$

**Step 2: make it linear.** Put $n=1/w^2$ with $w>0$. Then

$$w'^2-ww''=\frac{q}{2\varepsilon\phi_t}.$$

The right side is constant. Differentiating gives $w'w''-ww'''=0$, which says that $w''/w$ is constant.

**Step 3: find the constant.** From the Boltzmann relation, $w'/w=\mathcal E/(2\phi_t)$. Deep in the layer $n\to0$ and $\mathcal E\to|Q_B|/\varepsilon$, so $w'/w$ tends to

$$k=\frac{|Q_B|}{2\varepsilon\phi_t}.$$

Since $w''/w=(w'/w)'+(w'/w)^2$, and the first term vanishes with $n$, the constant is $k^2$.

**Step 4: write the profile.** The general solution is $w=ae^{kx}+be^{-kx}$. Substituted into Step 2, it requires $-4abk^2=q/(2\varepsilon\phi_t)$, so $a$ and $b$ have opposite signs. Because $w$ grows with depth, $a>0$ and $b<0$. This is a hyperbolic sine with an offset $x_0$, and $w(0)>0$ makes $x_0$ positive:

$$n(x)=\frac{2\varepsilon\phi_tk^2}{q\,\sinh^2[k(x+x_0)]}.$$

**Step 5: integrate the electrons.** Extending the layer to infinite depth,

$$|Q_I|=q\int_0^\infty n\,dx=2\varepsilon\phi_tk\,[\coth(kx_0)-1]=|Q_B|\,[\coth(kx_0)-1].$$

**Step 6: find the surface density.** Use $1/\sinh^2 z=(\coth z-1)(\coth z+1)$ at $z=kx_0$:

$$n_s=\frac{2\varepsilon\phi_tk^2}{q}\,\frac{|Q_I|}{|Q_B|}\,\frac{|Q_I|+2|Q_B|}{|Q_B|}
=\frac{|Q_I|(|Q_I|+2|Q_B|)}{2q\varepsilon\phi_t}.$$

Equate this to $N_Ae^u$ and use $2q\varepsilon N_A=\gamma^2C_{ox}^2$. Taking the logarithm gives the boxed result again.

## What each route assumes

Both routes use one-dimensional electrostatics, Boltzmann electrons treated as a classical continuous charge, and an electron quasi-Fermi level that is constant in depth. They differ in how they treat the acceptors.

| Point | Derivation A | Derivation B |
|---|---|---|
| Acceptors inside the inversion layer | included in the surface field | omitted |
| Division of the total charge | sheet without thickness | integral of the electron profile |
| Doping | uniform | any profile behind the layer |
| Acceptor charge | given by the surface potential | free parameter |
| Depth of the layer | not needed | extended to infinity |

In B with non-uniform doping, $N_A$ denotes the density in the neutral body, where $\psi=0$. To obtain $\psi_s$ from $|Q_I|$ alone, B needs a separate expression for $|Q_B|$. For uniform doping the expression of A closes the problem.

The omission made in B can be sized. Deep in the layer $n$ falls as $e^{-2kx}$, with decay length $\varepsilon\phi_t/|Q_B|$. The depletion width is $|Q_B|/(qN_A)$. With $|Q_B|=\gamma C_{ox}\sqrt{\psi_s}$ their ratio is $\phi_t/(2\psi_s)$, so the condition $\psi_s\gg\phi_t$ also makes the layer's tail thin compared with the depletion region.

The omission of holes in A can also be repaired. Holes of density $N_Ae^{-\psi/\phi_t}$ replace $\psi_s$ by $\psi_s-\phi_t(1-e^{-\psi_s/\phi_t})$ in the depletion term. The same replacement in $|Q_B|$ leaves Step 5, and hence the boxed form, unchanged.

## The strong-inversion limit and the slope

For $|Q_I|\gg2|Q_B|$ the logarithm becomes

$$\psi_s-2\phi_F-V_{CB}\to2\phi_t\ln\frac{|Q_I|}{\gamma C_{ox}\sqrt{\phi_t}}.$$

The gate equation supplies the link to the gate voltage. With a constant flat-band voltage $V_{FB}$ and no potential drop inside the gate,

$$V_{GB}=V_{FB}+\psi_s+V_I+V_B,\qquad V_I=\frac{|Q_I|}{C_{ox}},\quad V_B=\frac{|Q_B|}{C_{ox}}.$$

From A, $(V_I+V_B)^2=\gamma^2(\psi_s+\phi_te^u)$. Differentiate at fixed $V_{CB}$ and replace $\gamma^2e^u$ by $V_I(V_I+2V_B)/\phi_t$:

$$\frac{d\psi_s}{dV_{GB}}=\left[1+\frac{\gamma^2+V_I(V_I+2V_B)/\phi_t}{2(V_I+V_B)}\right]^{-1}.$$

When $V_I\gg2V_B$ and $V_I\gg2\phi_t$, this tends to

$$\frac{d\psi_s}{dV_{GB}}\to\frac{2\phi_t}{V_I}=\frac{2\phi_tC_{ox}}{|Q_I|}.$$

The limiting slope is an upper bound on the full one, because $(V_I+2V_B)/(V_I+V_B)>1$ and the remaining terms in the bracket are positive. The surface potential is pinned in this sense: each further step in gate voltage appears mostly across the oxide once $V_I\gg2\phi_t$.

## From pinning to threshold voltage

Replace the slowly varying $\psi_s$ by a constant, $\psi_s=\phi_0+V_{CB}$. The gate equation then becomes

$$|Q_I|=C_{ox}(V_{GC}-V_T),\qquad V_T=V_{FB}+\phi_0+\gamma\sqrt{\phi_0+V_{CB}}.$$

The pinning law fixes the constant. Choose a reference inversion charge in the operating range and evaluate

$$\phi_0=2\phi_F+\phi_t\ln\frac{|Q_I|(|Q_I|+2|Q_B|)}{\gamma^2C_{ox}^2\phi_t}$$

there. The line then meets the model at that charge, where the overdrive $V_{GC}-V_T$ equals $V_I$.

## Worked example

Take $N_A=$ 10¹⁸ cm$^{-3}$, an equivalent oxide thickness of 1.2 nm, $T=$ 300 K, $V_{CB}=0$ and an overdrive of 0.6 V. The compiled static dielectric constant of silicon is 11.7 (Ioffe Institute). The intrinsic density is assumed to be 10¹⁰ cm$^{-3}$, and the reference oxide permittivity that defines the equivalent thickness is assumed to be 3.9. The results below are those of this model.

1. The thermal voltage is 25.9 mV, the body factor is 0.200 V$^{1/2}$, and $2\phi_F=$ 0.952 V.
2. The overdrive sets $|Q_I|/q=$ 1.08 × 10¹³ cm$^{-2}$.
3. As a first pass, evaluate $|Q_B|$ at $\psi_s=2\phi_F$. The logarithm is 6.35.
4. Update $|Q_B|$ with the new $\psi_s$ and repeat. The self-consistent logarithm is 6.38, so $\phi_0=2\phi_F+$ 6.38 $\phi_t=$ 1.12 V.
5. The threshold is $V_T-V_{FB}=$ 1.33 V.

At this bias $2|Q_B|/|Q_I|=$ 0.71. The condition for the simple limit is therefore not met, and the full logarithm is needed. The limit would give 5.85 in place of 6.38.

The table repeats the calculation for three inversion charges. Its last column is the value of $V_{GC}-V_T$ from the line, with $\phi_0$ held at its value for 0.6 V, minus the model's $V_I$ at the same gate voltage.

| $V_I$ (V) | $u$ | full slope | limiting slope | line minus model (mV) |
|---|---|---|---|---|
| 0.3 | 5.34 | 0.108 | 0.172 | −29.7 |
| 0.6 | 6.38 | 0.0639 | 0.0862 | 0 |
| 0.9 | 7.05 | 0.0460 | 0.0574 | 18.8 |

Choosing $\phi_0=2\phi_F$ instead would lower the threshold by 181 mV. At the reference gate voltage the line would then overstate $|Q_I|$ by 30 per cent. The several $\phi_t$ added to $2\phi_F$ remove this error.

### Checking the premises with numbers

**The charge sheet.** The electron charge can also be integrated directly, as $q\int n\,d\psi/\mathcal E$, with the field of A at every potential. At the same $\psi_s$ this gives a charge 0.75 per cent larger than the sheet formula. The sign follows from the acceptors: electrons raise $\mathcal E$, which shortens the depletion region and leaves $|Q_B|$ below $\gamma C_{ox}\sqrt{\psi_s}$.

**The thin layer.** The decay length in B is 0.440 nm, against a depletion width of 38.0 nm.

**Boltzmann statistics.** These require $n_s$ to be well below the effective density of states $N_c$. For an assumed $N_c$ of 3 × 10¹⁹ cm$^{-3}$, the model's $n_s$ of 5.92 × 10²⁰ cm$^{-3}$ is larger than $N_c$, so the premise fails at this bias. For a parabolic band, derivation A can be extended. Put $n=N_cF_{1/2}(\eta)$, where $F_j$ is the Fermi–Dirac integral normalised by $1/\Gamma(j+1)$ and $\eta=u+\ln(N_A/N_c)$ at the surface. Since $dF_{3/2}/d\eta=F_{1/2}$, the integral of $n$ over potential gives

$$\frac{|Q_I|(|Q_I|+2|Q_B|)}{\gamma^2C_{ox}^2\phi_t}=\frac{N_c}{N_A}F_{3/2}(\eta).$$

Solving this at the same inversion charge raises $u$ from 6.38 to 8.29. The corresponding $\phi_0$ is higher by 49.2 mV.

## Practice

**1. Reverse channel bias.** Raise $V_{CB}$ to 0.5 V and keep the overdrive at 0.6 V in the Boltzmann model. How far do $\phi_0$ and $V_T$ move?

*Solution.* The larger $\psi_s$ increases $|Q_B|$, which enters the logarithm. The self-consistent value becomes $u=$ 6.47, so $\phi_0$ rises by 2.09 mV. The threshold, referred to the channel, rises by 45.2 mV, mainly through $\gamma\sqrt{\phi_0+V_{CB}}$.

**2. Doubling the inversion charge.** At fixed $|Q_B|$, between which limits does $\psi_s$ rise when $|Q_I|$ doubles?

*Solution.* The argument of the logarithm grows by the factor $4(|Q_I|+|Q_B|)/(|Q_I|+2|Q_B|)$, where $|Q_I|$ is the initial charge. This factor lies between 2 and 4. The rise is therefore between $\phi_t\ln2$, approached for $|Q_I|\ll|Q_B|$, and $2\phi_t\ln2$, approached for $|Q_I|\gg2|Q_B|$.